# Composition modulation in an alloy grown on a rotating wafer: a numerical check

```python
"""
Result under test: an alloy grown on a rotating wafer under fixed, nonuniform
sources has a composition that repeats in depth with the period
    period = (turn-averaged growth rate at the point) / (turns per unit time).
Symbols: r distance of the point from the rotation axis, L cell distance,
tilt = angle of the cell from the wafer normal, x = indium fraction,
d = height of one atomic layer, S = segregated fraction of surface indium.
Lengths in nm for the film, mm for the chamber; times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import expm

# Inputs: the first two are given, the rest are rough typical values
rate_um_h = 1.0
turns_per_min = 10.0
x_mean = 0.53
L_mm = 200.0
tilt = np.radians(30.0)
r_mm = 20.0
azimuth_gap = np.radians(90.0)
S = 0.8
a_InP, a_InAs, a_GaAs = 0.5869, 0.6058, 0.5653   # lattice parameters, nm
strain_factor = 2.0          # rough 1 + 2*C12/C11 for a coherent layer
d = a_InP / 2


def relative_flux(r, angle, azimuth):
    """Cosine-law flux of a small cell aimed at the centre; centre value = 1."""
    cell = L_mm * np.array([np.sin(tilt) * np.cos(azimuth),
                            np.sin(tilt) * np.sin(azimuth), np.cos(tilt)])
    point = np.array([r * np.cos(angle), r * np.sin(angle), 0 * angle])
    path = point - cell[:, None]
    dist = np.sqrt((path**2).sum(axis=0))
    cos_emit = -(cell @ path) / (dist * L_mm)
    cos_land = cell[2] / dist
    return cos_emit * cos_land / dist**2 / (np.cos(tilt) / L_mm**2)


def mean_cells(r, angle, azimuths):
    return sum(relative_flux(r, angle, az) for az in azimuths) / len(azimuths)


full_turn = np.linspace(0, 2 * np.pi, 3600, endpoint=False)


def grow(r, in_cells, ga_cells, um_h=rate_um_h, rpm=turns_per_min, turns=120):
    """Integrate growth in time; return depth, x, indium thickness, rate."""
    turn_time = const.minute / rpm
    t = np.arange(0, turns * turn_time, turn_time / 1621.6)
    angle = 2 * np.pi * t / turn_time
    mean_rate = um_h * 1000 / const.hour
    parts = []
    for share, cells in ((x_mean, in_cells), (1 - x_mean, ga_cells)):
        average = mean_cells(r, full_turn, cells).mean()
        parts.append(mean_rate * share * mean_cells(r, angle, cells) / average)
    rate = parts[0] + parts[1]
    depth = cumulative_trapezoid(rate, t, initial=0)
    indium = cumulative_trapezoid(parts[0], t, initial=0)
    return depth, parts[0] / rate, indium, rate


def peak_spacing(depth, x):
    top = np.where((x[1:-1] > x[:-2]) & (x[1:-1] >= x[2:]))[0] + 1
    return (depth[top[-1]] - depth[top[0]]) / (len(top) - 1)


def half_range(values):
    return (values.max() - values.min()) / 2


def harmonic(z, x, wavelength):
    """Amplitude of the sinusoid of given wavelength, Hann-weighted."""
    w = np.hanning(len(z))
    centred = x - (w * x).sum() / w.sum()
    return 2 * abs((w * centred * np.exp(-2j * np.pi * z / wavelength)).sum()) / w.sum()


# Period: quotient against the spacing of maxima in the grown film
turn_time = const.minute / turns_per_min
turns_per_hour = turns_per_min * const.hour / const.minute
period = rate_um_h * 1000 / turns_per_hour
depth, x, indium, rate = grow(r_mm, [0.0], [azimuth_gap])
measured_period = peak_spacing(depth, x)
assert abs(measured_period / period - 1) < 1e-3
z2, x2, _, _ = grow(r_mm, [0.0], [azimuth_gap], um_h=0.7, rpm=25.0)
assert abs(peak_spacing(z2, x2) / (700 / (25 * 60)) - 1) < 1e-3

# Limits: opposed pairs halve the period; two examples have no modulation of x
z3, x3, _, _ = grow(r_mm, [0.0, np.pi], [np.pi / 2, 3 * np.pi / 2])
pair_period = peak_spacing(z3, x3)
assert abs(pair_period / (period / 2) - 1) < 1e-3
assert half_range(grow(0.0, [0.0], [azimuth_gap])[1]) < 1e-12
same_side = grow(r_mm, [0.0], [0.0])
assert half_range(same_side[1]) < 1e-12
assert half_range(same_side[3]) / same_side[3].mean() > 0.05

# Amplitude: first-order formula against the full geometry
def amplitude_formula(r):
    return (x_mean * (1 - x_mean) * 3 * r / L_mm * np.sin(tilt)
            * 2 * np.sin(azimuth_gap / 2))


amplitude = half_range(x)
assert abs(amplitude / amplitude_formula(r_mm) - 1) < 0.05
x_near = grow(2.0, [0.0], [azimuth_gap])[1]
assert abs(half_range(x_near) / amplitude_formula(2.0) - 1) < 2e-3

# Turn-averaged flux relative to the centre
rho = r_mm / L_mm
flux_ratio = relative_flux(r_mm, full_turn, 0.0).mean()
ratio_formula = 1 - 2 * rho**2 + 4 * rho**2 * np.sin(tilt)**2
assert abs(flux_ratio - ratio_formula) < 1e-4   # next order is rho**4

# Atomic layers and segregation: explicit layer-by-layer film with constant S.
# Gallium from the surface region is assumed to fill the sites that indium leaves.
# This can hold only once the surface indium has built up: from a clean start the
# layers would need more gallium than has arrived, so the start-up is left out.
# At x = 0.53 constant S needs about 2.1 layers of floating indium, so the
# surviving amplitude is no estimate for a real film: exchange models that cap
# the surface indium at one layer can keep 0.7 or more of the modulation.
edges = np.arange(0, depth[-1], d)
incoming = np.diff(np.interp(edges, depth, indium)) / d
film = np.empty_like(incoming)
floating = 0.0
for n, arriving in enumerate(incoming):
    available = floating + arriving
    film[n] = (1 - S) * available
    floating = S * available
skip = 60                                        # start-up transient
z_layer = (edges[:-1] + d / 2)[skip:]
film = film[skip:]
z_even = np.linspace(0, depth[-1], 40000)
smooth_harmonic = harmonic(z_even, np.interp(z_even, depth, x), period)
layer_factor = np.sinc(d / period)
segregation_factor = (1 - S) / abs(1 - S * np.exp(-2j * np.pi * d / period))
film_amplitude = harmonic(z_layer, film, period)
predicted = smooth_harmonic * layer_factor * segregation_factor
assert abs(film_amplitude / predicted - 1) < 0.01
trial = np.linspace(1.3, 2.2, 4001)
film_period = trial[np.argmax([harmonic(z_layer, film, p) for p in trial])]
assert abs(film_period / period - 1) < 2e-3

# Interdiffusion: value of D that leaves 1/e after one hour, film taken as
# continuous (hopping between atomic layers gives a value about 11 % higher)
D_limit = period**2 / (4 * np.pi**2 * const.hour)          # nm^2/s
m = 120
step = period / m
lap = (np.roll(np.eye(m), 1, 0) + np.roll(np.eye(m), -1, 0) - 2 * np.eye(m)) / step**2
wave = np.cos(2 * np.pi * np.arange(m) / m)
remaining = (expm(D_limit * const.hour * lap) @ wave).max()
assert abs(remaining - np.exp(-1)) < 1e-3

layer_height_swing = strain_factor * (a_InAs - a_GaAs) * amplitude / a_InP
one_layer_rpm = rate_um_h * 1000 / d / 60

print(f"growth rate, turn average: {rate_um_h:.2f} um/h")
print(f"rotation speed: {turns_per_min:.1f} turns/min")
print(f"time of one turn: {turn_time:.2f} s")
print(f"turns per hour: {turns_per_hour:.0f}")
print(f"period from the quotient: {period:.3f} nm")
print(f"period measured in the simulated film: {measured_period:.3f} nm")
print(f"period with opposed pairs of cells: {pair_period:.3f} nm")
print(f"mean indium fraction: {x_mean:.2f}")
print(f"cell distance: {L_mm:.0f} mm")
print(f"cell tilt: {np.degrees(tilt):.0f} degrees")
print(f"azimuth between cells: {np.degrees(azimuth_gap):.0f} degrees")
print(f"distance from axis: {r_mm:.0f} mm")
print(f"relative flux swing of one cell, 3 rho sin(tilt): {3*rho*np.sin(tilt):.3f}")
print(f"amplitude of x, first-order formula: {amplitude_formula(r_mm):.4f}")
print(f"amplitude of x, full geometry: {amplitude:.4f}")
print(f"growth-rate swing within a turn: +-{100*half_range(rate)/rate.mean():.1f} %")
print(f"turn-averaged flux relative to centre: {flux_ratio:.4f}")
print(f"same ratio from the formula: {ratio_formula:.4f}")
print(f"period here if 1 um/h holds at the centre: {period*flux_ratio:.3f} nm")
print(f"lattice parameter of InP: {a_InP:.4f} nm")
print(f"height of one atomic layer: {d:.4f} nm")
print(f"atomic layers per period: {period/d:.2f}")
print(f"segregated fraction S: {S:.2f}")
print(f"amplitude factor from layering: {layer_factor:.3f}")
print(f"amplitude factor from segregation, constant-S model only: {segregation_factor:.3f}")
print(f"amplitude of x left in the film, constant-S model only: {film_amplitude:.4f}")
print(f"period of the layered, segregated film: {film_period:.3f} nm")
print(f"lattice parameters InAs, GaAs: {a_InAs:.4f}, {a_GaAs:.4f} nm")
print(f"strain factor for layer height: {strain_factor:.1f}")
print(f"layer-height swing before segregation: +-{100*layer_height_swing:.2f} %")
print(f"D that leaves 1/e after one hour: {D_limit*1e-14:.2e} cm2/s")
print(f"fraction left, finite-difference diffusion: {remaining:.4f}")
print(f"speed for one atomic layer per turn: {one_layer_rpm:.1f} turns/min")
print("no test failed")
```

It prints:

```
growth rate, turn average: 1.00 um/h
rotation speed: 10.0 turns/min
time of one turn: 6.00 s
turns per hour: 600
period from the quotient: 1.667 nm
period measured in the simulated film: 1.667 nm
period with opposed pairs of cells: 0.833 nm
mean indium fraction: 0.53
cell distance: 200 mm
cell tilt: 30 degrees
azimuth between cells: 90 degrees
distance from axis: 20 mm
relative flux swing of one cell, 3 rho sin(tilt): 0.150
amplitude of x, first-order formula: 0.0528
amplitude of x, full geometry: 0.0522
growth-rate swing within a turn: +-10.5 %
turn-averaged flux relative to centre: 0.9900
same ratio from the formula: 0.9900
period here if 1 um/h holds at the centre: 1.650 nm
lattice parameter of InP: 0.5869 nm
height of one atomic layer: 0.2934 nm
atomic layers per period: 5.68
segregated fraction S: 0.80
amplitude factor from layering: 0.950
amplitude factor from segregation, constant-S model only: 0.208
amplitude of x left in the film, constant-S model only: 0.0103
period of the layered, segregated film: 1.667 nm
lattice parameters InAs, GaAs: 0.6058, 0.5653 nm
strain factor for layer height: 2.0
layer-height swing before segregation: +-0.72 %
D that leaves 1/e after one hour: 1.95e-19 cm2/s
fraction left, finite-difference diffusion: 0.3680
speed for one atomic layer per turn: 56.8 turns/min
no test failed
```
